# Where pressure turns the gap of GaAs from direct to indirect: a program that tests the result

```python
"""
Direct-to-indirect crossing of GaAs under hydrostatic pressure.

Result under test: with gaps E_G = E_G0 + s_G P and E_X = E_X0 + s_X P,
the lowest gap changes from direct (Gamma) to indirect (X) at
    P_c = (E_X0 - E_G0) / (s_G - s_X),
provided that the L minimum lies higher.
Symbols: P pressure (GPa), E gap from the valence top (eV), s slope (eV/GPa),
a = dE/d ln V gap deformation potential (eV), B0 bulk modulus (GPa),
Bp its pressure derivative, m density-of-states mass (electron masses).
Also tested: deformation potentials, curvature from stiffening, thermal valley
populations, rounding of the inputs, and a small uniaxial stress.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# Given data, in the order Gamma, X
gap0_G, gap0_X = 1.42, 1.90
slope_G, slope_X = 0.108, -0.013
# Rough typical values for GaAs
gap0_L, slope_L = 1.71, 0.055
mass_G, mass_X, mass_L = 0.063, 0.85, 0.56   # X and L include all valleys
C11, C12 = 119.0, 54.0
Bp = 4.5
shear_potential_X = 6.5
transition_pressure = 17.0
# Chosen conditions
temperature = 300.0
electron_density = 1.0e16                    # cm^-3
uniaxial_stress = 0.1                        # GPa

kT = const.k * temperature / const.e
gaps0 = np.array([gap0_G, gap0_X, gap0_L])
slopes = np.array([slope_G, slope_X, slope_L])
masses = np.array([mass_G, mass_X, mass_L])


def gaps(pressure):
    return gaps0 + slopes * pressure


# Crossing: formula against a scan for the lowest of three valleys
slope_difference = slope_G - slope_X
P_c = (gap0_X - gap0_G) / slope_difference
gap_c = gap0_G + slope_G * P_c
scan = np.linspace(0.0, 8.0, 80001)
scan_gaps = gaps0[:, None] + slopes[:, None] * scan
lowest = np.argmin(scan_gaps, axis=0)
first_X = scan[np.argmax(lowest == 1)]
peak = scan[np.argmax(scan_gaps.min(axis=0))]
step = scan[1] - scan[0]
assert abs(first_X - P_c) < 1.5 * step
assert abs(peak - P_c) < 1.5 * step
assert not np.any(lowest == 2)
gap_L_at_c = gaps(P_c)[2]

# Rounding of the inputs: linear estimate against all corners
d_gap, d_slope = 0.005, 0.0005
rounding = (2 * d_gap + P_c * 2 * d_slope) / slope_difference
corners = []
for q in itertools.product((-1, 1), repeat=4):
    eg, ex = gap0_G + q[0] * d_gap, gap0_X + q[1] * d_gap
    sg, sx = slope_G + q[2] * d_slope, slope_X + q[3] * d_slope
    corners.append(brentq(lambda p: eg + sg * p - ex - sx * p, 0, 10))
P_low, P_high = min(corners), max(corners)
assert abs((P_high - P_c) / rounding - 1) < 0.03
assert abs((P_c - P_low) / rounding - 1) < 0.03

# Deformation potentials, tested with the strain from the stiffness matrix
B0 = (C11 + 2 * C12) / 3
a_G, a_X = -B0 * slope_G, -B0 * slope_X
stiffness = np.full((3, 3), C12) + np.eye(3) * (C11 - C12)
small_pressure = 1.0e-3
volume_strain = np.linalg.solve(stiffness, -small_pressure * np.ones(3)).sum()
assert abs(a_G * volume_strain / small_pressure - slope_G) < 1e-10
assert abs(a_X * volume_strain / small_pressure - slope_X) < 1e-10


# Curvature: stiffening crystal, volume from numerical integration
def log_volume(pressure):
    return -quad(lambda p: 1 / (B0 + Bp * p), 0, pressure)[0]


def crossing_for(strain_measure):
    """Crossing if gaps are linear in a measure equal to ln V at first order."""
    def difference(p):
        return gap0_X - gap0_G + (a_X - a_G) * strain_measure(log_volume(p))
    return brentq(difference, 0, 10)


P_curved = B0 / Bp * (np.exp(Bp * P_c / B0) - 1)
P_log = crossing_for(lambda y: y)
P_density = crossing_for(lambda y: 1 - np.exp(-y))
P_lattice = crossing_for(lambda y: 3 * (np.exp(y / 3) - 1))
assert abs(P_curved - P_log) < 1e-8
gap_curved = gap0_G + a_G * log_volume(P_log)
assert abs(gap_curved - gap_c) < 1e-8


# Valley populations from Fermi-Dirac integrals over parabolic bands
def band_density(mass, eta):
    """Electrons per cm^3; eta = (Fermi level - band edge)/kT."""
    prefactor = (2 * mass * const.m_e * const.k * temperature
                 / const.hbar**2) ** 1.5 / (2 * np.pi**2)
    integral = quad(lambda u: 2 * u * u / (np.exp(u * u - eta) + 1),
                    0, 8, epsabs=0, epsrel=1e-10)[0]
    return prefactor * integral * 1e-6


def populations(pressure, total):
    edges = gaps(pressure)

    def valley_densities(level):
        return np.array([band_density(m, (level - e) / kT)
                         for m, e in zip(masses, edges)])
    level = brentq(lambda x: valley_densities(x).sum() / total - 1,
                   edges.min() - 1.0, edges.min() + 0.2, xtol=1e-13)
    return valley_densities(level)


energy_offset = 1.5 * kT * np.log(mass_X / mass_G)
P_equal = P_c - energy_offset / slope_difference
dilute = populations(P_equal, 1.0e11)
assert abs(dilute[1] / dilute[0] - 1) < 1e-5
at_equal = populations(P_equal, electron_density)
ratio_equal = at_equal[1] / at_equal[0]
assert abs(ratio_equal - 1) < 0.02           # weak degeneracy only
at_crossing = populations(P_c, electron_density)
at_zero = populations(0.0, electron_density)
assert at_crossing[0] < 0.05 * electron_density
frac_zero = at_zero / electron_density
frac_equal = at_equal / electron_density
frac_cross = at_crossing / electron_density


# Gamma mass taken proportional to the direct gap
def equal_condition(p):
    heavier = mass_G * gaps(p)[0] / gap0_G
    return gaps(p)[1] - gaps(p)[0] - 1.5 * kT * np.log(mass_X / heavier)


P_equal_mass = brentq(equal_condition, 0, P_c)

# Extra uniaxial compression at fixed mean pressure
valley_shift = -2 / 3 * shear_potential_X * uniaxial_stress / (C11 - C12)
stress = uniaxial_stress * np.array([1 / 3, 1 / 3, -2 / 3])
strain = np.linalg.solve(stiffness, stress)
valley_shifts = shear_potential_X * (strain - strain.sum() / 3)
assert abs(valley_shifts.min() - valley_shift) < 1e-12
assert np.argmin(valley_shifts) == 2
P_uniaxial = brentq(lambda p: gaps(p)[1] + valley_shifts.min() - gaps(p)[0],
                    0, 10)
assert abs(P_uniaxial - P_c - valley_shift / slope_difference) < 1e-9

# Extrapolated closure of the X gap
P_closure = -gap0_X / slope_X
assert P_closure > transition_pressure > P_high


def wavelength(energy):
    return const.h * const.c / (energy * const.e) * 1e9


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Gamma gap at P=0", gap0_G, "eV", 2)
show("X gap at P=0", gap0_X, "eV", 2)
show("Gamma slope", slope_G, "eV/GPa")
show("X slope", slope_X, "eV/GPa")
show("Gap difference at P=0", gap0_X - gap0_G, "eV", 2)
show("Slope difference", slope_difference, "eV/GPa")
show("Crossing pressure, linear", P_c, "GPa")
show("Gap at crossing", gap_c, "eV")
show("Photon wavelength at P=0", wavelength(gap0_G), "nm", 0)
show("Photon wavelength at crossing", wavelength(gap_c), "nm", 0)
show("L gap at P=0 (rough)", gap0_L, "eV", 2)
show("L slope (rough)", slope_L, "eV/GPa")
show("L gap at crossing", gap_L_at_c, "eV")
show("L above Gamma at crossing", gap_L_at_c - gap_c, "eV")
show("Rounding half-width of gaps", d_gap, "eV")
show("Rounding half-width of slopes", d_slope, "eV/GPa", 4)
show("Rounding error of crossing, linear", rounding, "GPa")
show("Lowest crossing from rounding", P_low, "GPa")
show("Highest crossing from rounding", P_high, "GPa")
show("C11 (rough)", C11, "GPa", 0)
show("C12 (rough)", C12, "GPa", 0)
show("Bulk modulus B0", B0, "GPa", 1)
show("B' (rough)", Bp, "", 1)
show("Deformation potential, Gamma gap", a_G, "eV", 2)
show("Deformation potential, X gap", a_X, "eV", 2)
show("Crossing, gaps linear in ln V", P_curved, "GPa")
show("Crossing, gaps linear in density", P_density, "GPa")
show("Crossing, gaps linear in lattice constant", P_lattice, "GPa")
show("Volume change at curved crossing",
     100 * (np.exp(log_volume(P_log)) - 1), "%", 2)
show("Temperature", temperature, "K", 0)
show("kT", kT, "eV", 5)
print(f"Masses Gamma, X, L (rough): {mass_G}, {mass_X}, {mass_L} m_e")
show("X/Gamma density-of-states ratio", (mass_X / mass_G) ** 1.5, "", 1)
show("X-Gamma energy at equal populations", energy_offset, "eV", 4)
show("Pressure of equal populations", P_equal, "GPa")
show("Same, with growing Gamma mass", P_equal_mass, "GPa")
print(f"Electron density: {electron_density:.1e} cm^-3")
show("X/Gamma population ratio there, Fermi-Dirac", ratio_equal, "", 4)
for name, f in (("P=0", frac_zero), ("equal populations", frac_equal),
                ("crossing", frac_cross)):
    print(f"Gamma, X, L shares at {name}: "
          f"{100*f[0]:.2f}, {100*f[1]:.2f}, {100*f[2]:.2f} %")
show("Uniaxial stress", uniaxial_stress, "GPa", 1)
show("X shear potential (rough)", shear_potential_X, "eV", 1)
show("Shift of lowest X valley", 1000 * valley_shift, "meV", 2)
show("Crossing with uniaxial stress", P_uniaxial, "GPa")
show("Extrapolated closure of X gap", P_closure, "GPa", 0)
show("Structural transition (rough)", transition_pressure, "GPa", 0)
print("checks complete")
```

It prints:

```
Gamma gap at P=0: 1.42 eV
X gap at P=0: 1.90 eV
Gamma slope: 0.108 eV/GPa
X slope: -0.013 eV/GPa
Gap difference at P=0: 0.48 eV
Slope difference: 0.121 eV/GPa
Crossing pressure, linear: 3.967 GPa
Gap at crossing: 1.848 eV
Photon wavelength at P=0: 873 nm
Photon wavelength at crossing: 671 nm
L gap at P=0 (rough): 1.71 eV
L slope (rough): 0.055 eV/GPa
L gap at crossing: 1.928 eV
L above Gamma at crossing: 0.080 eV
Rounding half-width of gaps: 0.005 eV
Rounding half-width of slopes: 0.0005 eV/GPa
Rounding error of crossing, linear: 0.115 GPa
Lowest crossing from rounding: 3.852 GPa
Highest crossing from rounding: 4.083 GPa
C11 (rough): 119 GPa
C12 (rough): 54 GPa
Bulk modulus B0: 75.7 GPa
B' (rough): 4.5
Deformation potential, Gamma gap: -8.17 eV
Deformation potential, X gap: 0.98 eV
Crossing, gaps linear in ln V: 4.474 GPa
Crossing, gaps linear in density: 4.347 GPa
Crossing, gaps linear in lattice constant: 4.518 GPa
Volume change at curved crossing: -5.11 %
Temperature: 300 K
kT: 0.02585 eV
Masses Gamma, X, L (rough): 0.063, 0.85, 0.56 m_e
X/Gamma density-of-states ratio: 49.6
X-Gamma energy at equal populations: 0.1009 eV
Pressure of equal populations: 3.133 GPa
Same, with growing Gamma mass: 3.203 GPa
Electron density: 1.0e+16 cm^-3
X/Gamma population ratio there, Fermi-Dirac: 1.0039
Gamma, X, L shares at P=0: 99.96, 0.00, 0.04 %
Gamma, X, L shares at equal populations: 44.96, 45.14, 9.90 %
Gamma, X, L shares at crossing: 1.93, 95.73, 2.34 %
Uniaxial stress: 0.1 GPa
X shear potential (rough): 6.5 eV
Shift of lowest X valley: -6.67 meV
Crossing with uniaxial stress: 3.912 GPa
Extrapolated closure of X gap: 146 GPa
Structural transition (rough): 17 GPa
checks complete
```
